# The orbital reduction factor of ferrocenium from its g values: verification in Python

```python
"""
Ferrocenium, configuration a1g^2 e2g^3 (a 2E2g state, Lambda = +2 or -2).
Result under test, for the lowest Kramers doublet:
    g_par  = g_e + 4 k cos(alpha),   g_perp = g_e sin(alpha),
    tan(alpha) = |delta| / (2 zeta),
    k = (g_par - g_e) / (4 sqrt(1 - (g_perp/g_e)^2)).
k: orbital reduction factor in the moment k L + g_e S
zeta: effective one-electron spin-orbit constant (cm^-1)
delta: low-symmetry splitting of the two orbital components (cm^-1)
The independent road is diagonalization of five electrons in the d shell.
"""
from itertools import combinations
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.optimize import root, brentq

g_e = -const.physical_constants["electron g factor"][0]
wavenumber_joule = const.h * const.c * 100.0
mu_B = const.physical_constants["Bohr magneton"][0] / wavenumber_joule
k_B = const.k / wavenumber_joule
to_meV = wavenumber_joule / const.e * 1000.0

# ---------- one-electron operators, order m = 2,1,0,-1,-2 times spin up,down
m_values = np.arange(2, -3, -1)
l_plus = np.zeros((5, 5))
for col in range(1, 5):
    m = m_values[col]
    l_plus[col - 1, col] = np.sqrt(6 - m * (m + 1))
l_orb = [(l_plus + l_plus.T) / 2, (l_plus - l_plus.T) / 2j,
         np.diag(m_values).astype(float)]
s_spin = [np.array([[0, 1], [1, 0]]) / 2,
          np.array([[0, -1j], [1j, 0]]) / 2,
          np.diag([0.5, -0.5])]
L_one = [np.kron(a, np.eye(2)) for a in l_orb]
S_one = [np.kron(np.eye(5), a) for a in s_spin]
LS_one = sum(a @ b for a, b in zip(L_one, S_one))


@lru_cache(maxsize=None)
def transitions(n_electrons):
    """All nonzero elements of a+_p a_q between determinants."""
    dets = [sum(1 << i for i in c)
            for c in combinations(range(10), n_electrons)]
    where = {d: i for i, d in enumerate(dets)}
    rows = []
    for j, det in enumerate(dets):
        for q in range(10):
            if not det >> q & 1:
                continue
            rest = det ^ (1 << q)
            parity_q = bin(det & ((1 << q) - 1)).count("1")
            for p in range(10):
                if rest >> p & 1:
                    continue
                parity_p = bin(rest & ((1 << p) - 1)).count("1")
                rows.append((where[rest | (1 << p)], j, p, q,
                             (-1) ** (parity_q + parity_p)))
    return len(dets), np.array(rows).T


def many_body(one_electron, n_electrons):
    size, (i, j, p, q, sign) = transitions(n_electrons)
    matrix = np.zeros((size, size), complex)
    np.add.at(matrix, (i, j), sign * one_electron[p, q])
    return matrix


@lru_cache(maxsize=None)
def moments(n_electrons):
    return ([many_body(a, n_electrons) for a in L_one],
            [many_body(a, n_electrons) for a in S_one])


def hamiltonian(delta, zeta, a1g, e1g, v_a1g=0.0, n_electrons=5):
    """Level energies are relative to e2g; v_a1g couples m=0 and m=+-2."""
    orbital = np.diag([0.0, e1g, a1g, e1g, 0.0])
    orbital[0, 4] = orbital[4, 0] = delta / 2
    for edge in (0, 4):
        orbital[edge, 2] = orbital[2, edge] = v_a1g
    return many_body(np.kron(orbital, np.eye(2)) + zeta * LS_one, n_electrons)


def g_values(k, h_matrix, n_electrons=5, doublet=0):
    energies, vectors = np.linalg.eigh(h_matrix)
    pair = vectors[:, 2 * doublet:2 * doublet + 2]
    L, S = moments(n_electrons)
    M = [pair.conj().T @ (k * a + g_e * b) @ pair for a, b in zip(L, S)]
    G = np.array([[2 * np.trace(a @ b).real for b in M] for a in M])
    assert np.max(np.abs(G - np.diag(np.diag(G)))) < 1e-5
    return np.sqrt(np.abs(np.diag(G))), energies


def k_from_g(par, perp):
    return (par - g_e) / (4 * np.sqrt(1 - (perp / g_e) ** 2))


# ---------- extraction from the given g values
g_par, g_perp = 4.36, 1.30
zeta = 350.0
sin_a = g_perp / g_e
alpha = np.arcsin(sin_a)
cos_a = np.cos(alpha)
k_fit = k_from_g(g_par, g_perp)
delta_fit = 2 * zeta * np.tan(alpha)
gap = 2 * zeta / cos_a
FAR = 1.0e7

# ---------- formulas against five-electron diagonalization
for k_test, d_test in ((0.9, 100.0), (0.6, 1500.0), (0.75, -700.0)):
    g_num, e_num = g_values(k_test, hamiltonian(d_test, zeta, -FAR, FAR))
    angle = np.arctan(abs(d_test) / (2 * zeta))
    assert abs(g_num[2] - (g_e + 4 * k_test * np.cos(angle))) < 1e-3
    assert np.max(np.abs(g_num[:2] - g_e * np.sin(angle))) < 1e-3
    assert abs(e_num[2] - e_num[0] - np.hypot(2 * zeta, d_test)) < 0.1

h_fit = hamiltonian(delta_fit, zeta, -FAR, FAR)
g_check, e_check = g_values(k_fit, h_fit)
assert np.max(np.abs(g_check - [g_perp, g_perp, g_par])) < 1e-3
assert abs(e_check[2] - e_check[0] - gap) < 0.1
L5, S5 = moments(5)
field = 0.3
g_field = []
for axis in (0, 2):
    zeeman = mu_B * field * (k_fit * L5[axis] + g_e * S5[axis])
    e_field = np.linalg.eigvalsh(h_fit + zeeman)
    g_field.append((e_field[1] - e_field[0]) / (mu_B * field))
assert abs(g_field[0] - g_perp) < 1e-3
assert abs(g_field[1] - g_par) < 1e-3

# ---------- alternatives: upper doublet, e2g^1, 2A1g, no distortion
g_upper, _ = g_values(k_fit, h_fit, doublet=1)
g_single, _ = g_values(
    k_fit, hamiltonian(delta_fit, zeta, FAR, FAR, n_electrons=1), 1)
g_opposite = abs(g_e - 4 * k_fit * cos_a)
assert abs(g_upper[2] - g_opposite) < 1e-3
assert abs(g_single[2] - g_opposite) < 1e-3
k_opposite = (g_par + g_e) / (4 * cos_a)
assert k_opposite > 1
g_a1g, _ = g_values(k_fit, hamiltonian(delta_fit, zeta, 1e6, FAR))
assert np.max(np.abs(g_a1g - g_e)) < 5e-3
g_axial, _ = g_values(k_fit, hamiltonian(0.0, zeta, -FAR, FAR))
assert max(g_axial[:2]) < 1e-3

# ---------- which angular harmonic connects Lambda = +2 and -2
phi = 2 * np.pi * np.arange(360) / 360
for n in range(1, 7):
    element = np.mean(np.exp(-4j * phi) * np.cos(n * phi))
    assert abs(element - (0.5 if n == 4 else 0.0)) < 1e-12

# ---------- error propagation
dk_dpar = 1 / (4 * cos_a)
dk_dperp = k_fit * g_perp / (g_e ** 2 * cos_a ** 2)
step = 1e-5
assert abs((k_from_g(g_par + step, g_perp) - k_from_g(g_par - step, g_perp))
           / (2 * step) - dk_dpar) < 1e-6
assert abs((k_from_g(g_par, g_perp + step) - k_from_g(g_par, g_perp - step))
           / (2 * step) - dk_dperp) < 1e-6
g_error = 0.02
k_error = g_error * np.hypot(dk_dpar, dk_dperp)

# ---------- neglected mixing with e1g and a1g: refit k and delta
e1g_gap, a1g_depth, v_mix = 20000.0, 3000.0, 300.0


def refit(e1g, v_a1g, sign):
    def model(x):
        return g_values(x[0], hamiltonian(1000 * x[1], zeta,
                                          -a1g_depth, e1g, v_a1g))[0]

    def residual(x):
        g = model(x)
        return [g[2] - g_par, (g[0] + g[1]) / 2 - g_perp]

    answer = root(residual, [k_fit, sign * delta_fit / 1000], tol=1e-9)
    assert np.max(np.abs(residual(answer.x))) < 1e-6
    return answer.x[0], 1000 * answer.x[1], model(answer.x)


mixing = [("e1g only", refit(e1g_gap, 0.0, 1)),
          ("a1g only", refit(FAR, v_mix, 1)),
          ("both, delta>0", refit(e1g_gap, v_mix, 1)),
          ("both, delta<0", refit(e1g_gap, v_mix, -1))]
assert abs(mixing[0][1][2][0] - mixing[0][1][2][1]) < 1e-5

# ---------- neglected vibronic motion: E2g pair coupled to an e1g mode pair
pauli = [2 * a for a in s_spin]


def vibronic(delta, so, omega, e_jt, n_max):
    """Return z = <Lambda/2> and the overlap of the Kramers partners
    without their spin factors."""
    states = [(a, b) for a in range(n_max + 1) for b in range(n_max + 1 - a)]
    where = {s: i for i, s in enumerate(states)}
    q1, q2 = np.zeros((2, len(states), len(states)))
    for (a, b), i in where.items():
        if (a + 1, b) in where:
            j = where[(a + 1, b)]
            q1[i, j] = q1[j, i] = np.sqrt(a + 1)
        if (a, b + 1) in where:
            j = where[(a, b + 1)]
            q2[i, j] = q2[j, i] = np.sqrt(b + 1)
    one = np.eye(len(states))
    common = (np.kron(np.eye(2), np.diag([omega * (a + b) for a, b in states]))
              + delta / 2 * np.kron(pauli[0], one)
              + np.sqrt(e_jt * omega) * (np.kron(pauli[0], q1)
                                         + np.kron(pauli[1], q2)))
    sz = np.kron(pauli[2], one)
    up = np.linalg.eigh(common - so * sz)[1][:, 0]
    down = np.linalg.eigh(common + so * sz)[1][:, 0]
    return np.vdot(up, sz @ up).real, abs(np.vdot(up, down))


omega = 400.0
z_weak, _ = vibronic(0.0, 0.1, omega, 0.002 * omega, 6)
assert abs(z_weak - (1 - 4 * 0.002)) < 2e-4
z_static, s_static = vibronic(delta_fit, zeta, omega, 0.0, 4)
assert abs(z_static - cos_a) < 1e-9 and abs(s_static - sin_a) < 1e-9


def electronic_k(e_jt, n_max):
    d = brentq(lambda x: vibronic(x, zeta, omega, e_jt, n_max)[1] - sin_a,
               1.0, 1500.0, xtol=1e-7)
    z, overlap = vibronic(d, zeta, omega, e_jt, n_max)
    assert z <= np.sqrt(1 - overlap ** 2) + 1e-10
    return (g_par - g_e) / (4 * z), d


jt_results = []
for e_jt in (40.0, 80.0):
    small, _ = electronic_k(e_jt, 8)
    large, d_large = electronic_k(e_jt, 11)
    assert abs(large - small) < 1e-3
    assert large > k_fit
    jt_results.append((e_jt, large, d_large, large - small))

# ---------- output
print(f"given g_par = {g_par:.2f}, g_perp = {g_perp:.2f} (no unit)")
print(f"free-electron g_e = {g_e:.5f} (no unit)")
print(f"sin alpha = {sin_a:.4f}, cos alpha = {cos_a:.4f} (no unit)")
print(f"alpha = {np.degrees(alpha):.2f} degrees")
print(f"orbital reduction factor k = {k_fit:.4f} (no unit)")
print(f"k with g_e rounded to 2 = "
      f"{(g_par - 2) / (4 * np.sqrt(1 - (g_perp / 2) ** 2)):.4f} (no unit)")
print(f"k if distortion were ignored = {(g_par - g_e) / 4:.4f} (no unit)")
print(f"ratio delta/(2 zeta) = {np.tan(alpha):.4f} (no unit)")
print(f"dk/dg_par = {dk_dpar:.4f}, dk/dg_perp = {dk_dperp:.4f} (no unit)")
print(f"assumed g error = {g_error:.2f}, k error = {k_error:.4f} (no unit)")
print(f"rough zeta = {zeta:.0f} cm^-1")
print(f"delta = {delta_fit:.1f} cm^-1 = {delta_fit * to_meV:.1f} meV")
print(f"doublet gap = {gap:.1f} cm^-1 = {gap * to_meV:.1f} meV")
for temperature in (20.0, 298.0):
    ratio = np.exp(-gap / (k_B * temperature))
    print(f"upper-doublet population at {temperature:.0f} K = "
          f"{ratio / (1 + ratio):.2e} (fraction)")
print(f"five-electron g: x {g_check[0]:.4f}, y {g_check[1]:.4f}, "
      f"z {g_check[2]:.4f} (no unit)")
print(f"finite-field g at {field:.1f} T: perp {g_field[0]:.4f}, "
      f"par {g_field[1]:.4f} (no unit)")
print(f"upper doublet g_par = {g_upper[2]:.4f} (no unit)")
print(f"e2g^1 alternative g_par = {g_single[2]:.4f} (no unit)")
print(f"k needed by e2g^1 alternative = {k_opposite:.4f} (no unit)")
print(f"2A1g alternative g, remote levels: perp {g_a1g[0]:.4f}, par {g_a1g[2]:.4f} (no unit)")
print(f"mixing model: e1g above e2g by {e1g_gap:.0f} cm^-1")
print(f"mixing model: a1g below e2g by {a1g_depth:.0f} cm^-1")
print(f"mixing model: a1g-e2g coupling = {v_mix:.0f} cm^-1")
for label, (k_mix, d_mix, g_mix) in mixing:
    print(f"refit {label}: k = {k_mix:.4f}, shift = {k_mix - k_fit:+.4f} "
          f"(no unit)")
    print(f"  delta = {d_mix:.1f} cm^-1; g_x = {g_mix[0]:.4f}, "
          f"g_y = {g_mix[1]:.4f}")
print(f"vibronic model: mode energy = {omega:.0f} cm^-1")
for e_jt, k_el, d_el, shift in jt_results:
    print(f"Jahn-Teller energy {e_jt:.0f} cm^-1: electronic k = {k_el:.4f}, "
          f"delta = {d_el:.1f} cm^-1")
    print(f"  k shift, basis 8 to 11 quanta = {shift:.1e} (no unit)")
print("all tests passed")
```

Running it gives:

```
given g_par = 4.36, g_perp = 1.30 (no unit)
free-electron g_e = 2.00232 (no unit)
sin alpha = 0.6492, cos alpha = 0.7606 (no unit)
alpha = 40.48 degrees
orbital reduction factor k = 0.7750 (no unit)
k with g_e rounded to 2 = 0.7764 (no unit)
k if distortion were ignored = 0.5894 (no unit)
ratio delta/(2 zeta) = 0.8536 (no unit)
dk/dg_par = 0.3287, dk/dg_perp = 0.4344 (no unit)
assumed g error = 0.02, k error = 0.0109 (no unit)
rough zeta = 350 cm^-1
delta = 597.5 cm^-1 = 74.1 meV
doublet gap = 920.4 cm^-1 = 114.1 meV
upper-doublet population at 20 K = 1.76e-29 (fraction)
upper-doublet population at 298 K = 1.16e-02 (fraction)
five-electron g: x 1.3000, y 1.3000, z 4.3600 (no unit)
finite-field g at 0.3 T: perp 1.3000, par 4.3600 (no unit)
upper doublet g_par = 0.3554 (no unit)
e2g^1 alternative g_par = 0.3554 (no unit)
k needed by e2g^1 alternative = 2.0913 (no unit)
2A1g alternative g, remote levels: perp 2.0021, par 2.0023 (no unit)
mixing model: e1g above e2g by 20000 cm^-1
mixing model: a1g below e2g by 3000 cm^-1
mixing model: a1g-e2g coupling = 300 cm^-1
refit e1g only: k = 0.7832, shift = +0.0083 (no unit)
  delta = 617.8 cm^-1; g_x = 1.3000, g_y = 1.3000
refit a1g only: k = 0.7807, shift = +0.0057 (no unit)
  delta = 539.2 cm^-1; g_x = 1.3000, g_y = 1.3000
refit both, delta>0: k = 0.7894, shift = +0.0144 (no unit)
  delta = 560.3 cm^-1; g_x = 1.2948, g_y = 1.3052
refit both, delta<0: k = 0.7890, shift = +0.0140 (no unit)
  delta = -676.0 cm^-1; g_x = 1.2976, g_y = 1.3024
vibronic model: mode energy = 400 cm^-1
Jahn-Teller energy 40 cm^-1: electronic k = 0.8047, delta = 538.2 cm^-1
  k shift, basis 8 to 11 quanta = 9.8e-15 (no unit)
Jahn-Teller energy 80 cm^-1: electronic k = 0.8374, delta = 483.0 cm^-1
  k shift, basis 8 to 11 quanta = 4.6e-12 (no unit)
all tests passed
```
